# Thickness of the ion-matrix layer in plasma implantation, derived twice: test program

```python
"""Ion-matrix sheath of a planar electrode in plasma implantation.
Result under test: s0 = sqrt(2 eps0 V / (e n)), the thickness of the bare ion
layer after electrons have left and before ions move.
V: voltage magnitude between wall and plasma; n: density of singly charged ions;
x: distance from the wall; s: position of the layer edge; T: electron
temperature in volts; omega: plasma frequency of electrons or ions.
Sheet simulations use lengths in s0 and times in 1/omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, eps0, m_e = const.e, const.epsilon_0, const.m_e

# Inputs: rough typical values for an oxygen implantation plasma
voltage = 20e3                 # V
density = 1e16                 # m^-3
temperature = 3.0              # V, equal to the value in eV
ion_mass = 15.999 * const.atomic_mass - m_e
electrode_radius = 0.100       # m
presheath_length = 0.010       # m

s0 = np.sqrt(2 * eps0 * voltage / (e * density))
debye = np.sqrt(eps0 * temperature / (e * density))
omega_e = np.sqrt(e**2 * density / (eps0 * m_e))
omega_i = np.sqrt(e**2 * density / (eps0 * ion_mass))


# Poisson's equation integrated from the field-free edge towards the wall
def potential_and_field(edge, profile, end=0.0):
    def rhs(x, y):
        return [-y[1], e * profile(x) / eps0]
    sol = solve_ivp(rhs, (edge, end), [0.0, 0.0], rtol=1e-10, atol=1e-7)
    return sol.y[0, -1], sol.y[1, -1]


def edge_from_poisson(profile):
    return brentq(lambda s: potential_and_field(s, profile)[0] + voltage,
                  0.3 * s0, 3 * s0, xtol=1e-12)


def uniform(x):
    return density


dip = 1 - np.exp(-0.5)         # density at the wall is exp(-1/2) of the bulk


def presheath(x):
    return density * (1 - dip * np.exp(-x / presheath_length))


s_poisson = edge_from_poisson(uniform)
assert abs(s_poisson / s0 - 1) < 1e-6
wall_potential, wall_field = potential_and_field(s_poisson, uniform)
assert abs(wall_field / (-2 * voltage / s0) - 1) < 1e-6
half_potential = potential_and_field(s_poisson, uniform, s_poisson / 2)[0]
assert abs(half_potential / (-voltage / 4) - 1) < 1e-6

# Charge-moment rule against direct integration for a non-uniform density
s_presheath = edge_from_poisson(presheath)
s_moment = brentq(lambda s: quad(lambda x: x * presheath(x) / density, 0, s)[0]
                  - eps0 * voltage / (e * density), 0.3 * s0, 3 * s0, xtol=1e-12)
assert abs(s_presheath / s_moment - 1) < 1e-6

# An ion-free gap next to the wall, a simple stand-in for the reduced ion
# density in the earlier floating sheath
gap = 5 * debye
s_gap = np.sqrt(s0**2 + gap**2)
outer_potential, outer_field = potential_and_field(s_gap, uniform, gap)
assert abs((outer_potential + outer_field * gap) / (-voltage) - 1) < 1e-6


# Boltzmann electrons: lengths in Debye lengths, u = potential / T
def warm_sheath(ratio, h=0.02):
    cold_edge = np.sqrt(2 * ratio)
    count = int((cold_edge + 25) / h)
    x = np.arange(count + 1) * h
    u = -0.5 * np.maximum(cold_edge - x, 0)**2
    u[0], u[-1] = -ratio, 0.0
    for _ in range(60):
        inner = u[1:-1]
        residual = (u[2:] - 2 * inner + u[:-2]) / h**2 + 1 - np.exp(inner)
        bands = np.full((3, count - 1), 1 / h**2)
        bands[1] = -2 / h**2 - np.exp(inner)
        change = solve_banded((1, 1), bands, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-6:
            break
    assert np.max(np.abs(change)) < 1e-4
    charge_thickness = trapezoid(1 - np.exp(u), x)
    width = np.interp(np.log(0.9), u, x) - np.interp(np.log(0.1), u, x)
    return charge_thickness / cold_edge, width


def warm_factor(ratio):
    return np.sqrt(1 - (1 - np.exp(-ratio)) / ratio)


for ratio in (5.0, 50.0):
    assert abs(warm_sheath(ratio)[0] / warm_factor(ratio) - 1) < 2e-4
warm_numeric, edge_width = warm_sheath(voltage / temperature)
assert abs(warm_numeric - warm_factor(voltage / temperature)) < 2e-5


# Electron sheets over fixed ions after a sudden wall charge -e n s0;
# the field on each sheet comes from counting the charge on its wall side
def first_electron(duration, steps=800, h=0.01):
    x = (np.arange(400) + 0.5) * h
    v = np.zeros_like(x)
    dt = duration / steps
    for k in range(steps):
        rank = np.argsort(np.argsort(x))
        acceleration = 1 - x + h * (rank + 0.5)
        v += acceleration * dt * (0.5 if k == 0 else 1.0)
        x += v * dt
    return x[0] - 0.5 * h


quarter_shift = first_electron(np.pi / 2)
overshoot = first_electron(np.pi)
assert abs(quarter_shift - 1) < 1e-3
assert abs(overshoot - 2) < 1e-3


# Ion sheets with massless electrons; rise = 0 means a sudden voltage.
# The edge follows from the first moment of the bare charge.
def ion_sheath(duration, rise, h, steps, extent):
    start = (np.arange(int(round(extent / h))) + 0.5) * h
    cell_edges = np.arange(len(start) + 1) * h
    x = start.copy()
    v = np.zeros_like(x)
    dt = duration / steps
    for k in range(steps + 1):
        drive = 1.0 if rise == 0 else min(k * dt / rise, 1.0)
        moment = np.concatenate(([0.0], np.cumsum(np.maximum(x, 0)) * h))
        s = np.interp(drive / 2, moment, cell_edges)
        if k == steps:
            break
        v -= np.maximum(s - start, 0) * dt * (0.5 if k == 0 else 1.0)
        x += v * dt
    assert s < 0.95 * extent
    # recompute the potential drop by integrating the field over position
    inside = (x > 0) & (start < s)
    wall_label = np.interp(0.0, x, start) if x[0] < 0 else 0.0
    position = np.concatenate(([0.0], x[inside], [s]))
    field = np.concatenate(([s - wall_label], s - start[inside], [0.0]))
    assert np.all(np.diff(position) >= 0)
    assert abs(trapezoid(field, position) / (drive / 2) - 1) < 0.01
    return s


early_time = 0.1
early_growth = ion_sheath(early_time, 0, 0.001, 100, 1.5) - 1
assert abs(early_growth / (early_time**2 / 4) - 1) < 0.015
time_one_percent = np.sqrt(4 * 0.01) / omega_i

rise_results = []
for rise_ns in (10, 100, 1000):
    scaled = omega_i * rise_ns * 1e-9
    steps = max(400, int(scaled / 0.01))
    fine = ion_sheath(scaled, scaled, 0.002, steps, 5.0)
    coarse = ion_sheath(scaled, scaled, 0.004, steps // 2, 5.0)
    assert abs(fine / coarse - 1) < 0.01   # discretization error
    rise_results.append((rise_ns, fine))

negative_share = 0.1
s_negative = edge_from_poisson(lambda x: density * (1 - negative_share))
assert abs(s_negative / s0 - 1 / np.sqrt(1 - negative_share)) < 1e-6

print("INPUTS (rough typical values)")
print(f"voltage magnitude: {voltage/1e3:.1f} kV")
print(f"ion density: {density/1e6:.2e} cm^-3")
print(f"electron temperature: {temperature:.1f} eV")
print(f"O+ ion mass: {ion_mass/const.atomic_mass:.3f} u")
print("ION-MATRIX LAYER")
print(f"thickness from formula: {s0*1e3:.3f} mm = {s0*1e2:.4f} cm")
print(f"thickness from Poisson root search: {s_poisson*1e3:.3f} mm")
print(f"wall field magnitude: {abs(wall_field)/1e5:.2f} kV/cm")
print(f"potential at half depth: {half_potential/1e3:.3f} kV")
print(f"bare ions per area: {density*s0/1e4:.3e} cm^-2")
print("TIME SCALES")
print(f"1/omega for electrons: {1e9/omega_e:.4f} ns")
print(f"1/omega for O+ ions: {1e9/omega_i:.2f} ns")
print(f"electron quarter period: {1e9*np.pi/2/omega_e:.3f} ns")
print(f"electron shift at quarter period: {quarter_shift:.3f} s0")
print(f"electron shift at half period: {overshoot:.3f} s0")
print(f"ion motion widens layer by 1% after (early law): {time_one_percent*1e9:.2f} ns")
print(f"simulated growth at omega_i t = {early_time}: {100*early_growth:.4f} %")
print(f"early-law growth at same time: {100*early_time**2/4:.4f} %")
print("NEGLECTED EFFECTS")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"warm-electron change of charge thickness: "
      f"{100*(warm_factor(voltage/temperature)-1):.4f} %")
print(f"edge width, 10 to 90% electron density: {edge_width*debye*1e3:.3f} mm")
print(f"edge width in Debye lengths: {edge_width:.2f}")
print(f"presheath wall density / bulk density: {1-dip:.3f}")
print(f"presheath recovery length: {presheath_length*1e3:.1f} mm")
print(f"thickness with presheath dip: {s_presheath*1e3:.2f} mm")
print(f"change due to presheath dip: {100*(s_presheath/s0-1):.1f} %")
print(f"ion-free gap of 5 Debye lengths: {gap*1e3:.3f} mm")
print(f"change due to that gap: {100*(s_gap/s0-1):.3f} %")
print(f"negative-ion share of positive ions: {100*negative_share:.0f} %")
print(f"change due to negative ions: {100*(s_negative/s0-1):.1f} %")
print(f"eV / electron rest energy: {100*e*voltage/(m_e*const.c**2):.2f} %")
print(f"electrode radius: {electrode_radius*1e3:.0f} mm")
print(f"thickness / electrode radius: {s0/electrode_radius:.3f}")
print("EDGE AT END OF LINEAR VOLTAGE RISE, MOVING O+ IONS")
for rise_ns, edge in rise_results:
    print(f"rise {rise_ns} ns: {edge:.3f} s0 = {edge*s0*1e3:.1f} mm")
print("tests ok")
```

Running it gives:

```
INPUTS (rough typical values)
voltage magnitude: 20.0 kV
ion density: 1.00e+10 cm^-3
electron temperature: 3.0 eV
O+ ion mass: 15.998 u
ION-MATRIX LAYER
thickness from formula: 14.868 mm = 1.4868 cm
thickness from Poisson root search: 14.868 mm
wall field magnitude: 26.90 kV/cm
potential at half depth: -5.000 kV
bare ions per area: 1.487e+10 cm^-2
TIME SCALES
1/omega for electrons: 0.1773 ns
1/omega for O+ ions: 30.27 ns
electron quarter period: 0.278 ns
electron shift at quarter period: 1.000 s0
electron shift at half period: 2.000 s0
ion motion widens layer by 1% after (early law): 6.05 ns
simulated growth at omega_i t = 0.1: 0.2486 %
early-law growth at same time: 0.2500 %
NEGLECTED EFFECTS
Debye length: 0.1288 mm
warm-electron change of charge thickness: -0.0075 %
edge width, 10 to 90% electron density: 0.444 mm
edge width in Debye lengths: 3.45
presheath wall density / bulk density: 0.607
presheath recovery length: 10.0 mm
thickness with presheath dip: 16.08 mm
change due to presheath dip: 8.2 %
ion-free gap of 5 Debye lengths: 0.644 mm
change due to that gap: 0.094 %
negative-ion share of positive ions: 10 %
change due to negative ions: 5.4 %
eV / electron rest energy: 3.91 %
electrode radius: 100 mm
thickness / electrode radius: 0.149
EDGE AT END OF LINEAR VOLTAGE RISE, MOVING O+ IONS
rise 10 ns: 1.009 s0 = 15.0 mm
rise 100 ns: 1.248 s0 = 18.5 mm
rise 1000 ns: 2.202 s0 = 32.7 mm
tests ok
```
